# Why the lowest K-valley exciton of monolayer WSe2 emits out-of-plane light: verification in Python

```python
"""Why the lowest K exciton of monolayer WSe2 is dark in-plane but weakly z-bright.

Result under test: top valence and lower conduction states have opposite
eigenvalues of the spinor mirror M, so x and y dipoles vanish and z is allowed;
the z dipole is first order in the W spin-orbit coupling.
Model: W d orbitals (m=-2..2), Se p orbitals (m=-1..1) in a top and a bottom
layer, each with spin. Energies in eV, lengths in angstrom.
lam_w, lam_se: spin-orbit constants in lam L.S; u: height of the Se layers.
Parameters are round values in the rough regime of WSe2 at K only, with
odd-level positions chosen to give the known conduction-band spin ordering.
Away from K the bands are not realistic: the model's conduction band has a
maximum at K and falls about 1.8 eV lower elsewhere, which nearly closes the
global gap, whereas real WSe2 has a conduction-band minimum at K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.optimize import minimize_scalar
from scipy.special import struve, y0

a_lat, u = 3.3, 1.67
e_d0, e_d1, e_d2, e_p = 2.1, 2.5, 0.0, -4.0
lam_w, lam_se = 0.23, 0.20
# hopping from W d(m) to top Se p(mp), for a bond whose in-plane angle is zero
half = {(-1, 0): 0.35, (1, 2): 0.25, (0, -2): 1.2, (0, 1): 1.2,
        (1, -1): 0.6, (0, 0): 0.5, (1, -2): 0.3, (1, 1): 0.3}
hop_pd = dict(half)
for (mp, m), t in half.items():          # partner under a vertical mirror
    hop_pd[(-mp, -m)] = t * (1 if (m + mp) % 2 == 0 else -1)
hop_dd = 0.4                             # W-W hopping between d(0) and d(+-2)
K = np.array([4 * np.pi / (3 * a_lat), 0.0])

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)


def angular(l):
    m = np.arange(-l, l + 1)
    up = np.diag(np.sqrt(l * (l + 1) - m[:-1] * (m[:-1] + 1.0)), -1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)


def spin_orbit(lw, ls):
    return sum(np.kron(block_diag(lw * d, ls * p, ls * p), s / 2)
               for d, p, s in zip(angular(2), angular(1), (sx, sy, sz)))


def lattice(k):
    """Spinless Hamiltonian and its two k derivatives, times unit spin."""
    out = np.zeros((3, 11, 11), complex)
    for ang in np.radians([-90, 30, 150]):
        d = a_lat / np.sqrt(3) * np.array([np.cos(ang), np.sin(ang)])
        for (mp, m), t in hop_pd.items():
            val = t * np.exp(-1j * (mp - m) * ang - 1j * k @ d)
            mirror_sign = -1 if (m + mp) % 2 == 0 else 1
            for row, sign in ((6 + mp, 1), (9 + mp, mirror_sign)):
                for n, f in enumerate((1, -1j * d[0], -1j * d[1])):
                    out[n, row, m + 2] += sign * val * f
                    out[n, m + 2, row] += np.conj(sign * val * f)
    for ang in np.radians(np.arange(0, 360, 60)):
        r = a_lat * np.array([np.cos(ang), np.sin(ang)])
        for i, j in ((0, 2), (0, -2), (2, 0), (-2, 0)):
            val = hop_dd * np.exp(-1j * (i - j) * ang - 1j * k @ r)
            for n, f in enumerate((1, -1j * r[0], -1j * r[1])):
                out[n, i + 2, j + 2] += val * f
    out[0] += np.diag([e_d2, e_d1, e_d0, e_d1, e_d2] + [e_p] * 6)
    return [np.kron(x, one) for x in out]


Z = np.kron(np.diag([0.0] * 5 + [u] * 3 + [-u] * 3), one)
SPIN = np.kron(np.eye(11), sz)
orb_mirror = np.zeros((11, 11))
for m in range(-2, 3):
    orb_mirror[m + 2, m + 2] = 1 if m % 2 == 0 else -1
for m in range(-1, 2):
    s = -1 if m % 2 == 0 else 1
    orb_mirror[6 + m, 9 + m] = orb_mirror[9 + m, 6 + m] = s
MIRROR = np.kron(orb_mirror, -1j * sz)
total_m = np.array([-2, -1, 0, 1, 2, 0, 1, 2, 0, 1, 2])
C3 = np.kron(np.diag(np.exp(-2j * np.pi * total_m / 3)),
             np.diag(np.exp([-1j * np.pi / 3, 1j * np.pi / 3])))
LOWV, TOPV, LOWC, UPC = 12, 13, 14, 15   # 14 spin states are filled


def solve(k=K, lw=lam_w, ls=lam_se, field=0.0, zeeman=0.0):
    h, vx, vy = lattice(k)
    h = h + spin_orbit(lw, ls) + field * Z
    h = h + zeeman * np.kron(np.eye(11), sx)
    e, c = np.linalg.eigh(h)
    return e, c, vx, vy


def mean(op, c, i):
    return np.vdot(c[:, i], op @ c[:, i])


def strengths(sol, i, f):
    """Squared in-plane and out-of-plane dipole lengths."""
    e, c, vx, vy = sol
    flat = sum(abs(np.vdot(c[:, f], v @ c[:, i]))**2 for v in (vx, vy))
    return flat / (e[f] - e[i])**2, abs(np.vdot(c[:, f], Z @ c[:, i]))**2


def conduction(sol):
    """Indices of the mainly spin-up and mainly spin-down conduction states."""
    s = mean(SPIN, sol[1], LOWC).real
    return (LOWC, UPC) if s > 0 else (UPC, LOWC)


def splitting(lw, ls):
    sol = solve(lw=lw, ls=ls)
    up, down = conduction(sol)
    return sol[0][up] - sol[0][down]


# Velocity operator against finite differences, and exact mirror selection rules
rng = np.random.default_rng(4)
worst_flat = worst_z = 0.0
for k in K + rng.uniform(-0.4, 0.4, (6, 2)):
    step = np.array([1e-5, 0.0])
    fd = (lattice(k + step)[0] - lattice(k - step)[0]) / 2e-5
    assert np.allclose(fd, lattice(k)[1], atol=1e-7)
    e, c, vx, vy = solve(k)
    label = np.array([mean(MIRROR, c, i).imag for i in range(22)])
    assert np.allclose(abs(label), 1, atol=1e-8)
    same = np.outer(label, label) > 0
    for v in (vx, vy):
        worst_flat = max(worst_flat, abs(c.conj().T @ v @ c)[~same].max())
    zmat = abs(c.conj().T @ Z @ c)
    worst_z = max(worst_z, zmat[same].max())
    assert zmat[~same].max() > 0.1
assert worst_flat < 1e-9 and worst_z < 1e-9

# The K point
sol = solve()
e, c = sol[:2]
hk = lattice(K)[0] + spin_orbit(lam_w, lam_se)
assert np.allclose(hk @ C3, C3 @ hk, atol=1e-10)
jz = [-np.angle(mean(C3, c, i)) * 3 / (2 * np.pi) for i in (TOPV, LOWC, UPC)]
assert np.allclose(jz, [-0.5, -0.5, 0.5], atol=1e-8)
spins = [mean(SPIN, c, i).real for i in (TOPV, LOWC, UPC)]
mirrors = [mean(MIRROR, c, i).imag for i in (TOPV, LOWC, UPC)]
assert spins[0] > 0.9 and spins[1] < -0.7 and mirrors[0] * mirrors[1] < 0
dark_flat, dark_z = strengths(sol, TOPV, LOWC)
bright_flat, bright_z = strengths(sol, TOPV, UPC)
assert dark_flat < 1e-18 and dark_z > 1e-5
assert bright_z < 1e-18 and bright_flat > 0.5
assert max(strengths(sol, LOWV, UPC)) < 1e-18
# which circular polarization the bright transition has
v_circ = [abs(np.vdot(c[:, UPC], (sol[2] + q * 1j * sol[3]) @ c[:, TOPV]))
          for q in (1, -1)]
assert min(v_circ) < 1e-9 < max(v_circ)
other_z = strengths(solve(-K), TOPV, LOWC)[1]
assert np.isclose(other_z, dark_z, rtol=1e-7)

# Competition that fixes the conduction-band order
split = splitting(lam_w, lam_se)
split_w, split_se = splitting(lam_w, 0.0), splitting(0.0, lam_se)
assert split > 0 and split_w > 0 and split_se < 0
weak = solve(lw=0.05)
assert mean(SPIN, weak[1], LOWC).real > 0.9
assert strengths(weak, TOPV, LOWC)[0] > 0.5


# Closed formulas from the two-level blocks at K
def antibonding(e_d, t):
    v = 3 * np.sqrt(2) * t
    en = (e_d + e_p) / 2 + np.sqrt((e_d - e_p)**2 / 4 + v * v)
    return en, 1 / (1 + (v / (en - e_p))**2)     # energy and d weight


ec, wd_c = antibonding(e_d0, half[(-1, 0)])
ev, wd_v = antibonding(e_d2, half[(1, 2)])
e_minus = antibonding(e_d1, half[(1, -1)])[0]
e_plus = antibonding(e_d1, half[(0, 1)])[0]
v_minus = 3 * np.sqrt(2) * half[(1, -1)]
v_plus = 3 * np.sqrt(2) * half[(0, 1)]
g_minus = 1 / (ec - e_d1 - v_minus**2 / (ec - e_p))
g_plus = 1 / (ec - e_d1 - v_plus**2 / (ec - e_p))


def split_w_formula(lw):
    return 1.5 * lw**2 * wd_c * (g_plus - g_minus)


def z_formula(lw):
    mix = v_minus / ((ec - e_d1) * (ec - e_p) - v_minus**2)
    return abs(u * np.sqrt((1 - wd_v) * 1.5 * wd_c) * lw * mix)


# small couplings, so that the next order stays below the tolerance
assert np.isclose(splitting(0.01, 0), split_w_formula(0.01), rtol=0.02)
assert np.isclose(splitting(0, 0.01), -0.01 * (1 - wd_c), rtol=0.02)
for scale in (0.05, 0.025):
    small = solve(lw=scale * lam_w, ls=scale * lam_se)
    zz = np.sqrt(strengths(small, TOPV, conduction(small)[1])[1])
    assert np.isclose(zz, z_formula(scale * lam_w), rtol=0.02)

# Perpendicular electric field: C3 still protects K, but not nearby k
field = 0.01                             # eV per angstrom for one electron
k_off = K + np.array([0.016, 0.012])
field_K = strengths(solve(field=field), TOPV, LOWC)[0]
field_off = strengths(solve(k_off, field=field), TOPV, LOWC)[0]
assert field_K < 1e-16 and field_off > 1e-13
assert strengths(solve(k_off), TOPV, LOWC)[0] < 1e-18

# In-plane magnetic field acting on spin with g = 2, for band states only: the
# larger bright-dark separation of the excitons, estimated below, lowers the
# strength to roughly a third of the band value.
mu_b = const.physical_constants['Bohr magneton in eV/T'][0]
mag10 = strengths(solve(zeeman=10 * mu_b), TOPV, LOWC)[0]
mag5 = strengths(solve(zeeman=5 * mu_b), TOPV, LOWC)[0]
assert np.isclose(mag10 / mag5, 4, rtol=0.05)

# Exciton binding: variational exp(-r/a) in the screened thin-film potential
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e10
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e20


def exciton(mu, r0, kappa):
    def energy(log_a):
        a = np.exp(log_a)

        def integrand(x):
            s = kappa * a * x / r0
            return 4 * x * np.exp(-2 * x) * (struve(0, s) - y0(s))
        pot = quad(integrand, 0, 18, limit=200)[0]
        return kin / (mu * a * a) - np.pi * coul / (2 * r0) * pot
    best = minimize_scalar(energy, bounds=(np.log(0.3), np.log(200)),
                           method='bounded', options={'xatol': 1e-7})
    return -best.fun, np.exp(best.x)


ryd = const.physical_constants['Rydberg constant times hc in eV'][0]
assert np.isclose(exciton(0.2, 0.002, 1.0)[0], 4 * 0.2 * ryd, rtol=0.03)
m_hole, m_low, m_up, r0, kappa = 0.4, 0.4, 0.3, 45.0, 4.0
bind_dark, _ = exciton(m_hole * m_low / (m_hole + m_low), r0, kappa)
bind_bright, a_x = exciton(m_hole * m_up / (m_hole + m_up), r0, kappa)
assert bind_dark > bind_bright
cell = np.sqrt(3) / 2 * a_lat**2
exch_atom = 0.5
exchange = exch_atom * cell * 2 / (np.pi * a_x**2)
total_split = split + bind_dark - bind_bright + exchange

# Temperature, collection by a lens, and neglected W p admixture.
# The crossover temperature is only rough: strength ratios from 4e-5 to 1e-3
# alone move it between about 70 and 110 K, the ratio in real WSe2 may lie outside
# that range, and the layer's dielectric weakening of the z dipole, which lowers
# the crossover, is left out.
kb = const.k / const.e
ratio = dark_z / bright_flat
t_cross = total_split / (kb * np.log(1 / ratio))
boltz = np.exp(-total_split / (kb * 300))
na = 0.8
cos_m = np.sqrt(1 - na**2)
lens_z = 0.5 - 0.75 * cos_m + 0.25 * cos_m**3
lens_flat = 0.375 * (1 - cos_m + (1 - cos_m**3) / 3)
th = np.arcsin(na)
num_z = quad(lambda q: 0.75 * np.sin(q)**3, 0, th)[0]
num_f = quad(lambda q: 0.375 * (1 + np.cos(q)**2) * np.sin(q), 0, th)[0]
assert np.isclose(lens_z, num_z) and np.isclose(lens_flat, num_f)
odd_d = abs(c[2 * 1, LOWC])              # d(-1), spin up, in lower conduction
wp_amp, wp_len = 0.1, 1.0
extra_z = odd_d * wp_amp * wp_len

print(f"lattice constant, Se height: {a_lat}, {u} angstrom")
print(f"levels d0, d(+-1), d(+-2), p: {e_d0}, {e_d1}, {e_d2}, {e_p} eV")
print(f"spin-orbit constants W, Se: {lam_w}, {lam_se} eV")
for (mp, m), t in half.items():
    print(f"hopping p({mp}) - d({m}): {t} eV")
print(f"W-W hopping d(0) - d(+-2): {hop_dd} eV")
print(f"spinless valence, conduction at K: {ev:.3f}, {ec:.3f} eV")
print(f"d weight in valence, conduction: {wd_v:.3f}, {wd_c:.3f}")
print(f"odd levels d(-1), d(+1) at K: {e_minus:.3f}, {e_plus:.3f} eV")
print(f"resolvents G-, G+: {g_minus:.3f}, {g_plus:.3f} 1/eV")
print(f"gap top valence - lower conduction: {e[LOWC]-e[TOPV]:.3f} eV")
print(f"valence spin splitting: {e[TOPV]-e[LOWV]:.3f} eV")
print(f"conduction E(up)-E(down), full: {split:.4f} eV")
print(f"  W coupling only: {split_w:.4f} eV")
print(f"  W coupling only, formula: {split_w_formula(lam_w):.4f} eV")
print(f"  Se coupling only: {split_se:.4f} eV")
for n, name in enumerate(("top valence", "lower cond.", "upper cond.")):
    print(f"{name}: <sigma_z> {spins[n]:.3f}, M = {mirrors[n]:+.0f}i, "
          f"j = {jz[n]:+.1f} mod 3")
print(f"largest mirror-forbidden velocity: {worst_flat:.0e} eV angstrom")
print(f"bright in-plane dipole length: {np.sqrt(bright_flat):.3f} angstrom")
print(f"grey z dipole length, one valley: {np.sqrt(dark_z):.4f} angstrom")
print(f"  first-order formula: {z_formula(lam_w):.4f} angstrom")
print(f"strength ratio z / in-plane: {ratio:.2e}")
print(f"possible W p term in z dipole: {extra_z:.3f} angstrom "
      f"(rough amplitude {wp_amp}, length {wp_len} angstrom)")
print(f"in-plane strength / bright, 10 T in-plane, bands only: {mag10/bright_flat:.2e}")
print(f"perpendicular electric field: {field*100:.1f} MV/cm")
print(f"  in-plane strength / bright, at K: {field_K/bright_flat:.0e}")
print(f"  same at {np.linalg.norm(k_off-K):.3f} 1/angstrom from K: "
      f"{field_off/bright_flat:.1e}")
print(f"rough masses hole, lower, upper: {m_hole}, {m_low}, {m_up} m_e")
print(f"screening length, surroundings: {r0} angstrom, {kappa}")
print(f"binding dark, bright: {bind_dark:.4f}, {bind_bright:.4f} eV")
print(f"bright exciton variational radius: {a_x:.1f} angstrom")
print(f"exchange shift of bright: {exchange:.4f} eV "
      f"(rough atomic integral {exch_atom} eV)")
print(f"estimated bright - dark exciton splitting: {total_split:.4f} eV")
print(f"bright/dark Boltzmann factor at 300 K: {boltz:.3f}")
print(f"rough equal total emission (ratio above, unscreened): {t_cross:.0f} K")
print(f"lens NA {na}: collects z {lens_z:.3f}, in-plane {lens_flat:.3f}")
print("every check passed")
```

Output:

```
lattice constant, Se height: 3.3, 1.67 angstrom
levels d0, d(+-1), d(+-2), p: 2.1, 2.5, 0.0, -4.0 eV
spin-orbit constants W, Se: 0.23, 0.2 eV
hopping p(-1) - d(0): 0.35 eV
hopping p(1) - d(2): 0.25 eV
hopping p(0) - d(-2): 1.2 eV
hopping p(0) - d(1): 1.2 eV
hopping p(1) - d(-1): 0.6 eV
hopping p(0) - d(0): 0.5 eV
hopping p(1) - d(-2): 0.3 eV
hopping p(1) - d(1): 0.3 eV
W-W hopping d(0) - d(+-2): 0.4 eV
spinless valence, conduction at K: 0.264, 2.442 eV
d weight in valence, conduction: 0.942, 0.950
odd levels d(-1), d(+1) at K: 3.378, 5.290 eV
resolvents G-, G+: -0.940, -0.245 1/eV
gap top valence - lower conduction: 1.889 eV
valence spin splitting: 0.452 eV
conduction E(up)-E(down), full: 0.0398 eV
  W coupling only: 0.0540 eV
  W coupling only, formula: 0.0524 eV
  Se coupling only: -0.0101 eV
top valence: <sigma_z> 1.000, M = -1i, j = -0.5 mod 3
lower cond.: <sigma_z> -0.851, M = +1i, j = -0.5 mod 3
upper cond.: <sigma_z> 0.983, M = -1i, j = +0.5 mod 3
largest mirror-forbidden velocity: 5e-12 eV angstrom
bright in-plane dipole length: 2.420 angstrom
grey z dipole length, one valley: 0.0403 angstrom
  first-order formula: 0.0411 angstrom
strength ratio z / in-plane: 2.77e-04
possible W p term in z dipole: 0.025 angstrom (rough amplitude 0.1, length 1.0 angstrom)
in-plane strength / bright, 10 T in-plane, bands only: 1.68e-04
perpendicular electric field: 1.0 MV/cm
  in-plane strength / bright, at K: 1e-28
  same at 0.020 1/angstrom from K: 7.9e-08
rough masses hole, lower, upper: 0.4, 0.4, 0.3 m_e
screening length, surroundings: 45.0 angstrom, 4.0
binding dark, bright: 0.1770, 0.1643 eV
bright exciton variational radius: 16.7 angstrom
exchange shift of bright: 0.0108 eV (rough atomic integral 0.5 eV)
estimated bright - dark exciton splitting: 0.0633 eV
bright/dark Boltzmann factor at 300 K: 0.087
rough equal total emission (ratio above, unscreened): 90 K
lens NA 0.8: collects z 0.104, in-plane 0.248
every check passed
```
